\section*{Comment on applying bias only through the Fermi functions of narrow-band leads}

\section{The argument under review}

The argument concerns a narrow-band semiconductor lead coupled through one localized level to a metal contact. It computes the Green function and both contact self-energies once, at zero bias. The bias then enters through the two Fermi functions. The resulting current rises and saturates, and the argument concludes that a narrow band limits the current but cannot make it fall.

The integration is sound. The question is whether the calculation describes a biased lead. A voltage source changes the electrostatic potential of a conductor as well as its chemical potential, so the energies at which the lead has states may have to move too. I keep the same device and work out both prescriptions.

\section{Model and current}

Let the metal be grounded, with chemical potential zero, and let the bias $V$ raise the electron energy in the lead by $U=eV>0$. Positive current means electrons flowing from lead to metal. Transport is coherent, steady and non-interacting, in one spin-degenerate channel.

The lead is a half-infinite chain with hopping $t$ and site energy $U$. Write $x=E-U$ for energy measured from its band centre. Removing the end site leaves an identical chain, so the end-site Green function $g$ obeys
\begin{equation}
g=\frac{1}{x-t^2g}\quad\Longrightarrow\quad t^2g^2-xg+1=0 .
\end{equation}
For $|x|<2t$ the roots are complex. The retarded one has a negative imaginary part, because the density of states $-\operatorname{Im}g/\pi$ is positive. With coupling $t_c$ to the level,
\begin{align}
\Sigma_L(x)&=t_c^2g=\frac{t_c^2}{2t^2}\left[x-i\sqrt{4t^2-x^2}\right],\\
\Gamma_L(x)&=-2\operatorname{Im}\Sigma_L=\frac{t_c^2}{t^2}\sqrt{4t^2-x^2}.
\end{align}
Outside the band $g$ is real and $\Gamma_L=0$. The potential enters through $E-U$: the self-energy moves rigidly with the lead.

The metal has a wide band and gives the level a constant width $\Gamma_R$. The level energy $\varepsilon_0$ is at first held fixed relative to the metal, so the whole potential drop lies between lead and level. The level's Green function is
\begin{equation}
G=\frac1D,\qquad D=E-\varepsilon_0-\Sigma_L(E-U)+\frac{i\Gamma_R}{2}.
\end{equation}

For the current, consider a state incident from the lead. If $\phi_E$ is the end-site amplitude of the isolated lead state, the coupled amplitude there is $\phi_E+g\,t_cc$, where $c$ is the amplitude on the level. The level equation then gives $c=G\,t_c\phi_E$. Since $|\phi_E|^2$ per unit energy is $-\operatorname{Im}g/\pi=\Gamma_L/(2\pi t_c^2)$, these states occupy the level with density $\Gamma_L|G|^2/2\pi$ per spin.

In the metal such a state has an outgoing wave and no incoming one. With coupling $\tau$ and metal end-site function $g_R$, the metal amplitude is $\psi=\tau g_Rc$, and the flow into the metal is
\begin{equation}
\frac{2}{\hbar}\operatorname{Im}(\tau c\,\psi^*)
=-\frac{2\tau^2}{\hbar}\operatorname{Im}g_R\,|c|^2
=\frac{\Gamma_R}{\hbar}|c|^2 .
\end{equation}
States incident from the metal give the reverse flow with $L$ and $R$ exchanged. Weighting each set by its Fermi function, subtracting, and multiplying by $e$ and by two for spin gives
\begin{equation}
I=\frac{2e}{h}\int T(E,U)\,[f(E-U)-f(E)]\,dE,\qquad
T=\frac{\Gamma_L\Gamma_R}{|D|^2},
\label{eq:current}
\end{equation}
where $f(y)=1/(e^{y/k_BT_e}+1)$ and $T_e$ is the temperature. The first Fermi function is centred on $U$ because the lead is half filled: its chemical potential lies at its band centre.

\section{What the frozen calculation can return}

The argument replaces $T(E,U)$ by $T(E,0)$. The bias then appears in one place, and
\begin{equation}
\frac{dI_{\rm frozen}}{dU}=\frac{2e}{h}\int T(E,0)\,[-f'(E-U)]\,dE\ \ge 0,
\end{equation}
because $T\ge0$ and $f$ decreases with energy. No choice of $t$, $t_c$, $\Gamma_R$ or $\varepsilon_0$ can make this current fall. The absence of negative differential conductance was decided by the prescription before any property of the lead was used.

\section{The current when the band moves}

With the shift retained, it is convenient to integrate over $x$, since the band limits are then fixed:
\begin{align}
I&=\frac{2e}{h}\int_{-2t}^{2t}T(x,U)\,[f(x)-f(x+U)]\,dx,\\
D&=x+U-\varepsilon_0-\Sigma_L(x)+\frac{i\Gamma_R}{2}.
\end{align}
The imaginary part of $D$ does not depend on $U$ and its real part has unit slope in $U$. Hence $\partial|D|^2/\partial U=2\operatorname{Re}D$, and the product rule gives
\begin{align}
\frac{dI}{dU}&=\frac{2e}{h}\int_{-2t}^{2t}T\,[-f'(x+U)]\,dx\nonumber\\
&\quad-\frac{2e}{h}\int_{-2t}^{2t}\frac{2\operatorname{Re}D}{|D|^2}\,T\,[f(x)-f(x+U)]\,dx .
\label{eq:slope}
\end{align}
The first, non-negative term is the opening of the bias window. The second is detuning: lead states already above the level ($\operatorname{Re}D>0$) are carried further from it. States still below it ($\operatorname{Re}D<0$) are carried towards it, so the term is positive at low bias: at 10 mV in the example below it supplies about 70 of the 74 $\mu$S. The frozen slope is not the first term alone, because this split is made at fixed $x$. At fixed $E$ the slope is the sum of a term with $T(E,U)[-f'(E-U)]$ and a term with $\partial T/\partial U$ times the Fermi window; freezing sets $T(E,U)\to T(E,0)$ in the former and drops the latter, which alone can be negative.

Its victory at some bias is unavoidable here. For $U>0$ we have $f(x)>f(x+U)$ and $T>0$ inside the band, so $I>0$. On the band, $x-\operatorname{Re}\Sigma_L=x(1-t_c^2/2t^2)$ is bounded, so $|D|^2$ grows as $U^2$ and $I\to0$. A current that is positive and later tends to zero must fall somewhere.

The leading large-bias form follows from $|D|^2\to U^2$ and $f(x+U)\to0$. Since $\Gamma_L$ is even and $f(x)+f(-x)=1$, the occupied states contribute half of the full integral at any temperature:
\begin{equation}
\int_{-2t}^{2t}\sqrt{4t^2-x^2}\,f(x)\,dx=\frac12\cdot\frac{\pi(2t)^2}{2}=\pi t^2,
\end{equation}
so that
\begin{equation}
I\to\frac{2e}{h}\,\frac{\pi\Gamma_Rt_c^2}{U^2}.
\label{eq:tail}
\end{equation}
This holds while the metal band still covers the shifted lead band.

The main fall is expected when the bottom of the lead band passes the level. Setting $\operatorname{Re}D=0$ at $x=-2t$, where $\operatorname{Re}\Sigma_L=-t_c^2/t$, gives
\begin{equation}
U_{\rm off}=\varepsilon_0+2t-\frac{t_c^2}{t}.
\label{eq:off}
\end{equation}
Beyond this bias the level faces the gap below the lead band, and elastic supply survives through its broadened tail.

\section{The two prescriptions in numbers}

Take $t=10$ meV, $t_c=4$ meV, $\Gamma_R=2$ meV, $\varepsilon_0=10$ meV and a temperature of 4.2 K. The miniband is 40 meV wide, and $\Gamma_L=2t_c^2/t=3.2$ meV at its centre. The currents are
\begin{center}
\begin{tabular}{rrr}
bias (mV) & band shifted (nA) & band frozen (nA)\\
5 & 45.1 & 40.5\\
10 & 264.8 & 209.4\\
20 & 495.0 & 495.0\\
25 & 417.3 & 495.4\\
30 & 111.8 & 495.4\\
40 & 18.5 & 495.4\\
60 & 4.6 & 495.4
\end{tabular}
\end{center}

The scale of the plateau can be checked by hand. With $\Gamma_L$ fixed at 3.2 meV and its level shift ignored, the full resonance has area $2\pi\Gamma_L\Gamma_R/(\Gamma_L+\Gamma_R)=7.7$ meV. Multiplied by $2e/h=77.48$ nA/meV, this is about 600 nA. At 20 mV the window reaches 10 meV to either side of the level and keeps a fraction $(2/\pi)\arctan(10/2.6)\approx0.84$, or about 500 nA.

The correct current peaks at 499 nA near 18.5 mV. Equation~\eqref{eq:off} puts the turn-off at $10+20-1.6=28.4$ mV; the steepest fall is found at 28.5 mV on a 0.5 mV grid and at 28.3 mV on a 0.05 mV grid. The formula is an estimate that loosens as the level broadens: for $\Gamma_R=6$ meV the steepest fall is at 27.8 mV. At 28 mV the window term of Eq.~\eqref{eq:slope} is about $10^{-8}\ \mu$S and the detuning term is $-89.0\ \mu$S, as is the slope obtained by finite differences. (With $U=eV$, 1 nA/meV corresponds to 1 $\mu$S.)

At 60 mV, Eq.~\eqref{eq:tail} gives 2.2 nA, about half the computed 4.6 nA. The leading law takes the detuning to be $U$. It omits the level energy $\varepsilon_0$ and the fact that the occupied states lie in the lower half of the band, nearer the level. At low temperature their mean energy, weighted by $\Gamma_L$, is $-8t/3\pi=-8.5$ meV. Replacing $U$ by the mean of $\operatorname{Re}D$, $60-10-0.92\times8.5\approx42$ meV, raises the estimate to about 4.4 nA.

The equality at 20 mV is a symmetry, not evidence for the frozen band. When $U=2\varepsilon_0$, substitute $E\to2\varepsilon_0-E$ in Eq.~\eqref{eq:current}. Then $E-U\to-E$ and $E-\varepsilon_0$ changes sign. Because $\Gamma_L$ is even and $\operatorname{Re}\Sigma_L$ is odd, the shifted transmission becomes the frozen one, while the Fermi window maps onto itself. The two currents must therefore agree at this bias, although their slopes differ.

\section{Which calculation describes a bias?}

\subsection*{Charge in the lead}

In the frozen calculation the chemical potential climbs through a stationary band. For a long chain with energies $2t\cos k$ at low temperature, states with $k>\arccos(\mu/2t)$ are filled, so the number of electrons per period is
\begin{equation}
n=\frac{2}{\pi}\left[\pi-\arccos\frac{\mu}{2t}\right],\qquad |\mu|\le2t .
\end{equation}
At $\mu=10$ meV this is $4/3$ instead of 1, and for $\mu\ge20$ meV the band is full with $n=2$. The supposed bias has added up to one uncompensated electron per period throughout the lead. In a lead that screens well, such charge would raise the potential until neutrality was restored. Neutrality deep in the lead fixes $\mu_L$ relative to the band, and that is why the two move together.

\subsection*{Time evolution without self-energies}

The distinction can be examined without using a self-energy. Take 200 lead sites, the level, and 600 metal sites with hopping 40 meV, coupled so that the mid-band metal width is 2 meV. Fill the separate leads according to their Fermi functions, leave the level empty, join the parts and evolve the state exactly. Average the current into the metal between 8 and 14 $\hbar$/meV, before reflections from the far ends return.

With the lead filled to 40 meV and its site energies also raised by 40 meV, the current is 17.9 nA. With the same filling level but unraised site energies, it is 497.7 nA. Equation~\eqref{eq:current}, evaluated with this finite-band metal, gives the same two values to the digits shown. The frozen formula is thus a correct answer to a different question: the discharge of an overfilled lead.

\subsection*{Choice of ground}

Adding one constant to every energy cannot change a current. At 40 mV one may ground the lead instead, lowering the metal and the level by 40 meV. The correct current remains 18.5 nA. The frozen recipe, with all zero-bias energies retained and only the chemical potentials reassigned, gives 495 nA with the metal grounded and 30 nA with the lead grounded. A result that depends on which terminal is called zero is not a current--voltage characteristic.

\section{Where the original argument survives}

\subsection*{Linear response}

At $U=0$ the detuning term in Eq.~\eqref{eq:slope} multiplies $f(x)-f(x)=0$. Both prescriptions therefore have the same linear conductance, here 4.69 $\mu$S. Agreement at vanishing bias cannot validate the frozen calculation at finite bias. At 5 mV the correct current is already 11\% above the frozen one.

\subsection*{A wide lead band}

Let $t\to\infty$ with $t_c^2/t$ fixed. At fixed $x$, $\operatorname{Re}\Sigma_L=(t_c^2/t)(x/2t)\to0$ and $\Gamma_L\to2t_c^2/t$. The self-energy loses its energy dependence, and shifting it has no effect. For a band 100 times wider the two currents at 30 mV differ by 0.02\%. This limit justifies Fermi functions alone provided that the level is also fixed relative to the grounded metal.

\subsection*{A level that follows the lead}

If the level moves as $\varepsilon_0+aU$, the combination in $D$ becomes $x+(1-a)U-\varepsilon_0$. For $a=1$ the transmission is independent of $U$ at fixed $x$, the detuning term vanishes and the current cannot fall. A narrow band is therefore insufficient by itself: part of the potential must drop between lead and level. For $a<1$, Eq.~\eqref{eq:off} is divided by $1-a$. With $a=0.2$ it predicts 35.5 mV, where the steepest fall is found.

Moving the level while leaving the lead frozen is not a repair. For $a=0.5$ the correct peak is 502 nA at 35.5 mV. The half-corrected calculation peaks at 112 nA near 19 mV and then falls, because the level leaves through the top of a stationary band. It shows a negative slope, but at the wrong bias and by the wrong mechanism.

\section{Relation to a device}

The parameters are meant for the regime of an InAs/InP superlattice nanowire feeding an InAs dot with a metal contact. I use rough inputs: masses $m_w=0.025$ and $m_b=0.08$ in free-electron units, a 0.6 eV barrier, wells of width $w=10$ nm and a 10 nm wire radius. Let $b$ be the barrier thickness, $k$ the wave number in the well and $\kappa$ the decay constant in the barrier. Multiplying the transfer matrices for $(\psi,\psi'/m)$ across one period and equating half the trace to $\cos qd$ gives
\begin{equation}
\begin{aligned}
\cos qd&=\cos kw\,\cosh\kappa b\\
&\quad+\frac12\left(r-\frac1r\right)\sin kw\,\sinh\kappa b,
\qquad r=\frac{\kappa m_w}{km_b},
\end{aligned}
\end{equation}
where $q$ is the Bloch wave number and $d=w+b$. The band edges lie at $\cos qd=\pm1$. With these constant masses, a 40 meV miniband requires $b=1.24$ nm, a demandingly thin barrier whose fluctuations would matter. The quarter-zone energy lies 3.7 meV below the middle of the band, so the cosine band is approximate. The next miniband starts about 140 meV above the top of this one, and the next transverse mode lies about 140 meV above the present mode. These figures are sensitive to the band model: including the transverse energy and an InAs mass that grows with energy (gap 0.42 eV) lowers the two spacings to roughly 70 and 80 meV and the required barrier to about 0.9 nm (about 1.05 nm if the InP mass is also made energy dependent). The next transverse mode then starts only about 40 meV above the top of this miniband. If the whole 18.5 mV at the peak drops over one period, the mean field is 0.016 MV/cm. Taking half this drop as the mean change of barrier height changes $e^{-\kappa b}$, and with it the hopping, by roughly 1\%.

Charging is a larger omission. With relative permittivity $\epsilon_r=15$ and the wire radius $R$ as the length scale, the charging energy $e^2/(4\pi\epsilon_{\rm vac}\epsilon_rR)$ is about 9.6 meV, above the 5.2 meV level width. The outflow rate $\Gamma_R/\hbar$ gives the lead-injected occupation as $\hbar I/(e\Gamma_R)$. This counts both spins. Letting the whole of it lift the level moves the peak from 18.5 to 28 mV, but it makes an electron repel itself. On one spin-degenerate level the mean-field lift comes from the opposite spin only, which is half as large, and the peak moves to about 23 mV. Its height stays near 500 nA and the current at 60 mV stays at 4.6 nA. The lift is bounded, since the level holds at most two electrons, so the mean-field current of this one-level model still vanishes at large bias. Correlations beyond mean field, and interactions in the lead, are left out and could change the currents substantially.

The rigid shift of the lead band by the full $U$ is also an assumption for so thin a wire. At half filling the lead gains $dn/d\mu=1/(\pi t)\approx0.03$ electrons per period and meV. Multiplied by the 9.6 meV charging energy this is only about 0.3, so one period screens weakly and neutrality relies on the long-range interaction along the wire. Depending on the dielectric surroundings and nearby electrodes, part of the potential drop can spread into the lead, and the band next to the level then follows only part of the bias. The turn-off would move accordingly; a device calculation needs the potential from electrostatics.

The elastic peak-to-60-mV ratio of 110 should not be read as a device prediction. A real dot has further levels. For a 10 nm dot the next longitudinal level lies roughly 140 to 210 meV higher, depending on the band model; with equal couplings and opposite parity it raises the elastic current at 60 mV from 4.6 nA to between 7 and 9 nA. With a rough 30 meV optical phonon, emission into the level opens at 40 mV. Suppose one-phonon transitions have a relative weight of 0.05. This weight reduces the rate of entry from the lead but not the rate of exit to the metal: the entry width falls from 3.2 to 0.16 meV, while $\Gamma_R$ stays at 2 meV. The resonance area used above for the plateau then gives about 70 nA at the band centre. Away from the centre the entry width is smaller, so a current of several tens of nA is expected once the channel is fully open somewhat above 40 mV. The one-level elastic current at such biases is below 18.5 nA. Simply multiplying the peak current by 0.05, which gives 25 nA, underestimates this channel. It dies out near 60 mV, when the bottom of the lead band lies one phonon energy above the level, but the level width smears this edge: at 60 mV the total current is still of order 10 nA, two to three times the phonon-free value. Heating also lowers the peak: within the elastic model it is 318 nA at 77 K and 105 nA at 300 K, with 4.2 and 3.0 nA at 60 mV. The 300 K figures assume a single band; with the energy-dependent mass the next transverse mode would hold about 0.2 electron per period at that temperature.

\section{Correction required}

The lead self-energy must move with the electrostatic potential of the lead, which means evaluating it at $E-U$ when the lead stays neutral. The level energy must follow the assumed or computed potential profile. The claim that a narrow-band lead merely saturates the current should be withdrawn for the stated model. The numerical output gives the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
hopping 10.0 meV, coupling 4.0 meV, metal width 2.0 meV, level 10.0 meV
temperature 4.2 K, kT = 0.362 meV; 2e/h = 77.48 nA/meV
mid-band lead width of level = 3.20 meV; miniband 40 meV
bias mV | band shifted nA | Fermi-only nA
    5 |    45.07 |    40.47
   10 |   264.82 |   209.42
   15 |   478.01 |   458.86
   20 |   495.00 |   495.00
   25 |   417.34 |   495.37
   30 |   111.83 |   495.37
   40 |    18.51 |   495.37
   60 |     4.55 |   495.37
peak (shifted): 499.2 nA at 18.5 mV
peak / current at 60 mV = 109.7
steepest fall at 28.5 mV; band bottom meets level at 30.0 mV
slope at 28 mV: window term 1.14e-08 uS
  detuning term -89.008 uS, finite difference -89.008 uS
large-bias law at 60 mV = 2.16 nA
linear conductance: shifted 4.687 uS, Fermi-only 4.687 uS
100x wider band, 30 mV: relative difference of rules 0.017 %
time evolution, mu 20, band shift 20 meV: 498.7 nA, formula 498.7 nA
time evolution, mu 20, band shift 0 meV: 497.3 nA, formula 497.3 nA
time evolution, mu 40, band shift 40 meV: 17.9 nA, formula 17.9 nA
time evolution, mu 40, band shift 0 meV: 497.7 nA, formula 497.7 nA
frozen lead, mu = 0 meV: 1.000 electrons per period
frozen lead, mu = 10 meV: 1.334 electrons per period
frozen lead, mu = 30 meV: 2.000 electrons per period
Fermi-only at 40 mV: metal grounded 495.4 nA, lead grounded 30.2 nA
shifted at 40 mV, lead grounded: 18.51 nA
a=0.2: peak 502.5 nA at 22.0 mV, steepest fall 35.5 mV
a=0.5: peak 502.5 nA at 35.5 mV
a=0.5, lead frozen: peak 112.4 nA at 19.0 mV
77 K: peak 318.5 nA at 22.0 mV, at 60 mV 4.20 nA
300 K: peak 104.7 nA at 23.0 mV, at 60 mV 2.97 nA
rough inputs: masses 0.025, 0.08 m0; offset 0.6 eV; well 10.0 nm
  radius 10.0 nm; permittivity 15.0; phonon 30.0 meV; S 0.05
barrier for this miniband 1.24 nm, period 11.24 nm
departure of quarter-zone energy from band middle -3.70 meV
gap to next miniband 140 meV; next transverse mode 136 meV
field at peak 0.0165 MV/cm; hopping change by barrier tilt 1.14 %
charging energy 9.60 meV
mean-field sweep up: peak 502.4 nA at 28 mV, level lift 9.91 meV
mean-field current at 60 mV 4.57 nA
phonon emission into level opens at 40 mV, rough size 25 nA
\end{verbatim}
